\section{Response of the permittivity of a polar liquid}

\subsection{Question}

A model of liquid dichloromethane consists of identical molecules with the mass of CH$_2$Cl$_2$, $M=84.93$~amu, at $T=300$~K. Its other parameters are assumed: a permanent dipole moment $\mu=1.6$~D for the isolated molecule, a mass density $\rho=1.3$~g\,cm$^{-3}$, a refractive index $n=1.4$, and a constant volume expansion coefficient $\beta=0.001$~K$^{-1}$. All numerical results below belong to this model.

In which direction, and by how much, does the static relative permittivity $\varepsilon$ change when one of the following is multiplied by $g=1+\delta$, with $\delta=0.05$?
\begin{itemize}
\item[(a)] The temperature, at fixed number density $N=\rho/M$.
\item[(b)] The dipole moment $\mu$.
\item[(c)] The molecular polarisability $\alpha$.
\item[(d)] The number density $N$.
\item[(e)] The temperature, at fixed pressure.
\end{itemize}
The remaining members of the set $T,\mu,\alpha,N$ are held fixed, except that $N$ follows the thermal expansion in (e). The refractive index changes with $N$ and $\alpha$.

\subsection{The Onsager equation}

We use SI units. Each molecule is a point dipole of isotropic, frequency-independent polarisability $\alpha$ at the centre of an empty sphere of radius $a$, with $4\pi Na^3/3=1$. The surrounding liquid is a linear, isotropic continuum of permittivity $\varepsilon$. Orientations obey classical Boltzmann statistics, and the polarisation is taken to first order in the uniform macroscopic field $\mathbf E$. Define
\begin{equation}
x=\frac{N\alpha}{3\varepsilon_0},\qquad y=\frac{N\mu^2}{9\varepsilon_0k_BT},
\label{eq:xy}
\end{equation}
and require $0<x<1$.

For a total moment $\mathbf m$ parallel to $\mathbf E$, Laplace's equation is solved by the potentials $[m/(4\pi\varepsilon_0r^2)-Fr]\cos\theta$ inside the sphere and $(b/r^2-Er)\cos\theta$ outside. Continuity of the potential and of the normal displacement at $r=a$ fixes $b$ and the field $F$ acting on the dipole. By superposition, for any direction of $\mathbf m$,
\begin{equation}
\mathbf F=\mathbf G+f\mathbf m,\qquad
\mathbf G=\frac{3\varepsilon}{2\varepsilon+1}\mathbf E,\qquad
f=\frac{1}{4\pi\varepsilon_0a^3}\,\frac{2(\varepsilon-1)}{2\varepsilon+1}.
\label{eq:fields}
\end{equation}
Here $\mathbf G$ is the cavity field and $f\mathbf m$ the reaction field.

With the permanent dipole along the unit vector $\mathbf u$, the energies of induction, reaction and coupling to the cavity field sum to
\begin{equation}
U=\frac{|\mathbf m-\mu\mathbf u|^2}{2\alpha}-\frac{fm^2}{2}-\mathbf m\cdot\mathbf G .
\end{equation}
Since $f\alpha=2x(\varepsilon-1)/(2\varepsilon+1)<1$, this has a minimum in $\mathbf m$, at which
\begin{equation}
\mathbf m=\frac{\mu\mathbf u+\alpha\mathbf G}{1-f\alpha},\qquad
U=-\frac{f\mu^2+\alpha G^2+2\mu\,\mathbf u\cdot\mathbf G}{2(1-f\alpha)} .
\label{eq:min}
\end{equation}
The reaction field thus amplifies the moment by $1/(1-f\alpha)$ but, being parallel to $\mathbf m$, exerts no torque: the cavity field does the orienting. To first order the Boltzmann average is $\langle\mathbf u\rangle=\mu\mathbf G/[3k_BT(1-f\alpha)]$. Equating $N\langle\mathbf m\rangle$ to the polarisation $\varepsilon_0(\varepsilon-1)\mathbf E$ gives
\begin{equation}
\varepsilon-1=\frac{9\varepsilon}{2\varepsilon+1}\left[\frac{x}{1-f\alpha}+\frac{y}{(1-f\alpha)^2}\right].
\label{eq:self}
\end{equation}

We identify $n^2$ with the permittivity in the absence of reorientation, $y=0$. Equation~\eqref{eq:self} then yields $x=(n^2-1)/(n^2+2)$, so that for any $y$
\begin{equation}
n^2=\frac{1+2x}{1-x},\qquad
1-f\alpha=\frac{3(2\varepsilon+n^2)}{(2\varepsilon+1)(n^2+2)} .
\label{eq:n}
\end{equation}
Substitution in Eq.~\eqref{eq:self} and cancellation of a factor $2\varepsilon+1$ give the Onsager equation,
\begin{equation}
\frac{(\varepsilon-n^2)(2\varepsilon+n^2)}{\varepsilon\,(n^2+2)^2}=\frac{N\mu^2}{9\varepsilon_0k_BT}=y .
\label{eq:onsager}
\end{equation}
In Gaussian units the right-hand side reads $4\pi N\mu^2/(9k_BT)$. Equation~\eqref{eq:onsager} is equivalent to $2\varepsilon-n^4/\varepsilon=B$, with the positive root
\begin{equation}
\varepsilon=\frac{B+\sqrt{B^2+8n^4}}{4},\qquad B=n^2+y\,(n^2+2)^2 .
\label{eq:root}
\end{equation}
It follows that $B/2<\varepsilon<B/2+n^4/B$. At fixed $N$ and $\alpha$, the permittivity is therefore finite at every $T>0$ and approaches a straight line in $\mu^2/T$ as $y$ grows.

If instead the Lorentz field $(\varepsilon+2)\mathbf E/3$ both polarises and orients the molecules, the result is the Debye--Lorentz equation $(\varepsilon-1)/(\varepsilon+2)=x+y$. Its solution diverges on cooling to $T_c=Ty/(1-x)$, where $x+y=1$. The upper bound on Eq.~\eqref{eq:root} removes this Curie catastrophe.

\subsection{Prediction by reasoning}

The root~\eqref{eq:root} increases with $y$ and with $n^2$, and $n^2$ increases with $x$; these facts fix the signs. To measure size, define the response exponent $S=d\ln\varepsilon/d\ln q$ for the changed quantity $q$. For large $y$, using $n^2+2=3/(1-x)$,
\begin{equation}
\varepsilon\simeq\frac{y\,(n^2+2)^2}{2}=\frac{N\mu^2}{2\varepsilon_0k_BT\,(1-x)^2},
\label{eq:limit}
\end{equation}
from which the limiting exponents $S_\infty$ can be read.

\begin{itemize}
\item[(a)] Heating weakens the alignment and leaves $x$ unchanged. The permittivity falls, with $S_\infty=-1$.
\item[(b)] The dipole moment enters twice, in the orienting energy and in the moment that is oriented. The permittivity rises, with $S_\infty=2$.
\item[(c)] A larger polarisability leaves $y$ unchanged but increases both the induced moment and the amplification of the permanent one. The permittivity rises, with $S_\infty=2x/(1-x)=2(n^2-1)/3$.
\item[(d)] Compression adds dipoles per unit volume and shrinks the cavity, raising $x$ and $y$ together. The permittivity rises, with $S_\infty=1+2x/(1-x)=(2n^2+1)/3$, which exceeds unity.
\item[(e)] At fixed pressure $d\ln N/d\ln T=-\beta T$, so the reverse of (d) adds to (a). The permittivity falls faster than in (a), with $S_\infty=-1-\beta T(2n^2+1)/3$.
\end{itemize}

\subsection{Prediction by calculation}

Differentiating $2\varepsilon-n^4/\varepsilon=B$ gives
\begin{equation}
\left(2+\frac{n^4}{\varepsilon^2}\right)d\varepsilon=(n^2+2)^2\,dy+\left[1+\frac{2n^2}{\varepsilon}+2y(n^2+2)\right]d(n^2).
\end{equation}
With $d(n^2)=\tfrac13(n^2-1)(n^2+2)\,d\ln x$ from Eq.~\eqref{eq:n}, and $y$ eliminated by Eq.~\eqref{eq:onsager}, this becomes
\begin{equation}
d\ln\varepsilon=A\,(d\ln\mu^2-d\ln T+d\ln N)+C\,(d\ln\alpha+d\ln N),
\label{eq:response}
\end{equation}
where
\begin{equation}
A=\frac{(\varepsilon-n^2)(2\varepsilon+n^2)}{2\varepsilon^2+n^4},\qquad
C=\frac{n^2-1}{3}\left[1+A+\frac{2(1-A)}{n^2}\right].
\label{eq:AC}
\end{equation}
For $y>0$ we have $\varepsilon>n^2$ and $1-A=n^2(\varepsilon+2n^2)/(2\varepsilon^2+n^4)>0$, hence $0<A<1$. The limiting exponents thus overstate the responses (a) and (b) at every finite $y$.

The model has $N=9.22$~nm$^{-3}$, $a=0.296$~nm, $x=0.242$ and $y=0.795$. Equations~\eqref{eq:root} and~\eqref{eq:AC} give $\varepsilon=7.47$, $A=0.807$ and $C=0.641$, and the permanent moment is amplified by a factor of 1.25. The Debye--Lorentz temperature $T_c=315$~K lies above $T$, so that equation has no positive solution for this state.

Holding $S$ at its initial value gives the estimate $\Delta\varepsilon/\varepsilon\approx g^S-1$. The solved change follows from inserting the new values $(x',y')$ in Eqs.~\eqref{eq:n} and~\eqref{eq:root}; in (e) the density is multiplied by $w=\exp(-\beta T\delta)$. Table~\ref{tab:response} lists both.

\begin{table}[ht]
\centering
\caption{Response exponents and relative changes of the permittivity of the model liquid for $\delta=0.05$.}
\label{tab:response}
\begin{tabular}{cllrrrr}
\hline
Case & $(x',y')$ & Formula for $S$ & $S_\infty$ & $S$ & Estimate (\%) & Solved (\%)\\
\hline
(a) & $(x,\,y/g)$ & $-A$ & $-1.00$ & $-0.81$ & $-3.86$ & $-3.84$\\
(b) & $(x,\,g^2y)$ & $2A$ & $2.00$ & $1.61$ & $8.19$ & $8.29$\\
(c) & $(gx,\,y)$ & $C$ & $0.64$ & $0.64$ & $3.18$ & $3.28$\\
(d) & $(gx,\,gy)$ & $A+C$ & $1.64$ & $1.45$ & $7.32$ & $7.45$\\
(e) & $(wx,\,wy/g)$ & $-A-\beta T(A+C)$ & $-1.49$ & $-1.24$ & $-5.88$ & $-5.88$\\
\hline
\end{tabular}
\end{table}

All five signs agree with the reasoning, and each estimate differs from the solved change by less than a twentieth of that change. In magnitude the effects rank as (b), (d), (e), (a), (c), from largest to smallest.

In (c), $\varepsilon$ rises by 0.245 while $n^2$ rises by 0.0644, so most of the gain lies in the orientational part $\varepsilon-n^2$, although $\mu$ is unchanged. In (e), thermal expansion supplies the fraction $\beta T(A+C)/[A+\beta T(A+C)]=0.35$ of the exponent.

Because (a) and (d) have opposite signs, compression can cancel heating. Equation~\eqref{eq:response} keeps $\varepsilon$ constant when $d\ln N/d\ln T=A/(A+C)=0.557$. Holding this slope fixed, the heating in (a) is offset by a density increase of $2.76$\,\%; solving Eq.~\eqref{eq:onsager} for the density that restores $\varepsilon$ gives $2.73$\,\%.